# The acceptor orbital of the vacancy-oxygen centre in silicon: a program that tests the result

```python
# RESULT UNDER TEST: acceptor orbital of the vacancy-oxygen centre in silicon.
# Oxygen bridges dangling bonds a,b (along x); c,d (along y) remain.
# The acceptor orbital is u=(c-d)/sqrt2 plus a small oxygen p_y admixture.
# Two-orbital integrals: alpha=h_cc, t=-h_cd, U=(cc|cc), V=(cc|dd),
# K=(cd|cd), X=(cc|cd); tau2=t-X, tau3=t-2X,
# R=sqrt(((U-V)/2)^2+4 tau2^2).
# Electron addition energy: A = alpha+t+(U+3V)/2-2K + R-2 tau2.
# Addition strength: Z=(1+2 tau2/R)/2.
import numpy as np
from scipy import constants as sc
from pyscf import gto, scf

HARTREE = sc.physical_constants['Hartree energy in eV'][0]
BOHR = sc.physical_constants['Bohr radius'][0] * 1e10


def show(label, value, unit='', digits=4):
    print(f'{label}: {value:.{digits}f} {unit}'.rstrip())


# ---------- one-electron model: a, b, c, d, O s, O px, O py, O pz ----------
t_model, e_s, e_p, w_far = 0.4, -20.0, -6.0, 0.3
bridge_s, bridge_x, bridge_z = 3.0, 3.0, 2.5


def one_electron_matrix(scale=1.0, lean=0.0):
    h = np.zeros((8, 8))
    h[:4, :4] = -t_model * (np.ones((4, 4)) - np.eye(4))
    h[4, 4] = e_s
    h[5, 5] = h[6, 6] = h[7, 7] = e_p
    couplings = {(0, 4): -bridge_s * scale, (1, 4): -bridge_s * scale,
                 (0, 5): -bridge_x * scale, (1, 5): bridge_x * scale,
                 (0, 7): -bridge_z * scale, (1, 7): -bridge_z * scale,
                 (2, 4): -w_far - lean, (3, 4): -w_far,
                 (2, 6): -w_far, (3, 6): w_far,
                 (2, 7): w_far, (3, 7): w_far}
    for (i, j), value in couplings.items():
        h[i, j] = h[j, i] = value
    return h


vacancy = np.linalg.eigvalsh(one_electron_matrix()[:4, :4])
assert np.allclose(vacancy, [-3*t_model] + [t_model]*3)
levels, vectors = np.linalg.eigh(one_electron_matrix())
acceptor = vectors[:, 5]          # ten electrons fill levels 0 to 4
root = np.sqrt(((t_model - e_p)/2)**2 + 2*w_far**2)
e_b2 = (t_model + e_p)/2 + root
py_weight = 0.5*(1 - (t_model - e_p)/(2*root))
assert abs(levels[5] - e_b2) < 1e-10
assert abs(acceptor[6]**2 - py_weight) < 1e-10
assert np.max(np.abs(acceptor[[0, 1, 4, 5, 7]])) < 1e-10
assert abs(acceptor[2] + acceptor[3]) < 1e-10
weaker_bridge = np.linalg.eigvalsh(one_electron_matrix(scale=0.8))
assert np.min(np.abs(weaker_bridge - e_b2)) < 1e-10
assert abs(weaker_bridge[4] - levels[4]) > 1e-4
leaning = np.linalg.eigh(one_electron_matrix(lean=0.2))[1][:, 5]
assert leaning[4]**2 > 1e-6       # unequal c and d couplings let oxygen s in
bonding_cd_weight = (vectors[2, 4] + vectors[3, 4])**2/2
assert bonding_cd_weight > 0.5

print('MODEL: t, O s, O p, far coupling w (eV):',
      t_model, e_s, e_p, w_far)
print('MODEL: bridge couplings to s, px, pz (eV):',
      bridge_s, bridge_x, bridge_z)
print('Bare vacancy levels (eV):', np.round(vacancy, 3))
print('Levels with oxygen (eV):', np.round(levels, 3))
show('Model acceptor level', e_b2, 'eV')
show('Model oxygen py weight in acceptor', py_weight, '', 5)
show('Weight of (c+d)/sqrt2 in highest filled level', bonding_cd_weight)

# ---------- hydrogen-terminated cluster O(SiH3)4 ----------
lattice, bridge_distance, si_o, si_h = 5.431, 3.10, 1.65, 1.48


def build_cluster(pair_distance, charge=0):
    q = lattice/4
    signs = np.array([[1, 1, 1], [-1, -1, 1], [1, -1, -1], [-1, 1, -1]])
    separations = [bridge_distance]*2 + [pair_distance]*2
    z_o = q - np.sqrt(si_o**2 - (bridge_distance/2)**2)
    silicon, hydrogen = [], []
    for s, separation in zip(signs, separations):
        site = q*s.astype(float)
        site[:2] = s[:2]*separation/(2*np.sqrt(2))
        silicon.append(site)
        for axis in range(3):
            flipped = s.copy()
            flipped[axis] *= -1
            bond = q*(s + flipped) - site
            hydrogen.append(site + si_h*bond/np.linalg.norm(bond))
    turn = np.array([[1, 1, 0], [1, -1, 0], [0, 0, np.sqrt(2)]])/np.sqrt(2)
    atoms = [['O', (0.0, 0.0, float(z_o))]]
    atoms += [['Si', tuple(turn @ r)] for r in silicon]
    atoms += [['H', tuple(turn @ r)] for r in hydrogen]
    return gto.M(atom=atoms, charge=charge, spin=abs(charge), verbose=0,
                 basis={'Si': 'def2-svp', 'O': 'def2-svp', 'H': '6-31g'})


def solve_neutral(pair_distance):
    mol = build_cluster(pair_distance)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-10
    mf.kernel()
    assert mf.converged
    return mol, mf


def local_integrals(mol, mf):
    n_occ = mol.nelectron//2
    c = mf.mo_coeff
    g, u = c[:, n_occ-1], c[:, n_occ]
    local = np.array([g + u, g - u]).T/np.sqrt(2)
    core = 2*c[:, :n_occ-1] @ c[:, :n_occ-1].T
    vj, vk = mf.get_jk(mol, core, hermi=1)
    h = local.T @ (mf.get_hcore() + vj - vk/2) @ local
    eri = np.zeros((2, 2, 2, 2))
    for r in range(2):
        for s in range(r + 1):
            dm = np.outer(local[:, r], local[:, s])
            j = mf.get_jk(mol, (dm + dm.T)/2, hermi=1)[0]
            eri[:, :, r, s] = eri[:, :, s, r] = local.T @ j @ local
    return h, eri


# ---------- exact two-orbital Fock space, 16 states ----------
lower, sign, one = np.array([[0, 1], [0, 0]]), np.diag([1, -1]), np.eye(2)
annihilate = []
for k in range(4):                # mode = 2*orbital + spin
    op = np.eye(1)
    for m in range(4):
        op = np.kron(op, sign if m < k else lower if m == k else one)
    annihilate.append(op)
numbers = [a.T @ a for a in annihilate]
n_up = np.diag(numbers[0] + numbers[2]).round().astype(int)
n_down = np.diag(numbers[1] + numbers[3]).round().astype(int)


def fock_hamiltonian(h, eri):
    a = annihilate
    ham = np.zeros((16, 16))
    for p in range(2):
        for q in range(2):
            for s in range(2):
                ham += h[p, q]*a[2*p+s].T @ a[2*q+s]
                for r in range(2):
                    for v in range(2):
                        for z in range(2):
                            ham += 0.5*eri[p, q, r, v]*(
                                a[2*p+s].T @ a[2*r+z].T
                                @ a[2*v+z] @ a[2*q+s])
    return ham


def lowest(ham, up, down):
    index = np.where((n_up == up) & (n_down == down))[0]
    energy, vec = np.linalg.eigh(ham[np.ix_(index, index)])
    full = np.zeros(16)
    full[index] = vec[:, 0]
    return energy[0], full


def ground_degeneracy(ham, electrons):
    index = np.where(n_up + n_down == electrons)[0]
    energy = np.linalg.eigvalsh(ham[np.ix_(index, index)])
    return int(np.sum(energy - energy[0] < 1e-6))


def check_two_site(h, eri):
    alpha, t = (h[0, 0] + h[1, 1])/2, -h[0, 1]
    U, V = eri[0, 0, 0, 0], eri[0, 0, 1, 1]
    K, X = eri[0, 1, 0, 1], eri[0, 0, 0, 1]
    tau2, tau3 = t - X, t - 2*X
    R = np.sqrt(((U - V)/2)**2 + 4*tau2**2)
    e2 = 2*alpha + (U + V)/2 + K - R
    e3 = 3*alpha + U + 2*V - K - tau3
    level = alpha + t + (U + 3*V)/2 - 2*K
    add = level + R - 2*tau2
    second = alpha + U + 2*V - K + tau3
    Z = (1 + 2*tau2/R)/2
    ham = fock_hamiltonian(h, eri)
    x2, psi2 = lowest(ham, 1, 1)
    x3, psi3 = lowest(ham, 2, 1)
    x4, _ = lowest(ham, 2, 2)
    triplet, _ = lowest(ham, 2, 0)
    tol = 2e-6                    # residual SCF symmetry noise, hartree
    assert abs(x2 - e2) < tol and abs(x3 - e3) < tol
    assert abs(x3 - x2 - add) < tol and abs(x4 - x3 - second) < tol
    amp = [psi3 @ annihilate[2*p].T @ psi2 for p in range(2)]
    assert abs(amp[0] + amp[1]) < 1e-4
    assert abs(amp[0]**2 + amp[1]**2 - Z) < 1e-4
    for p in range(2):
        spin = psi3 @ (numbers[2*p] - numbers[2*p+1]) @ psi3
        assert abs(spin - 0.5) < 1e-4
    degeneracy = ground_degeneracy(ham, 2), ground_degeneracy(ham, 3)
    assert degeneracy == (1, 2)
    return dict(alpha=alpha, t=t, U=U, V=V, K=K, X=X, tau2=tau2, tau3=tau3,
                R=R, level=level, add=add, second=second, Z=Z,
                triplet_gap=triplet - x2, degeneracy=degeneracy)


# a generic set of integrals, unrelated to the cluster
h_test = np.array([[-0.3, -0.09], [-0.09, -0.3]])
eri_test = np.zeros((2, 2, 2, 2))
for p in range(2):
    for q in range(2):
        for r in range(2):
            for s in range(2):
                ones = p + q + r + s
                eri_test[p, q, r, s] = (
                    0.31 if ones in (0, 4) else 0.013 if ones in (1, 3)
                    else 0.14 if p == q else 0.006)
check_two_site(h_test, eri_test)

pair_short, pair_ideal = 3.50, lattice/np.sqrt(2)
mol, mf = solve_neutral(pair_short)
data = check_two_site(*local_integrals(mol, mf))
n_occ = mol.nelectron//2
homo, lumo = mf.mo_coeff[:, n_occ-1], mf.mo_coeff[:, n_occ]
assert abs(mf.mo_energy[n_occ] - data['level']) < 2e-6

# mirror symmetry of the computed lowest empty orbital
points = np.random.default_rng(3).uniform(-4, 4, (40, 3))
value = mol.eval_gto('GTOval_sph', points) @ lumo
flip_y = mol.eval_gto('GTOval_sph', points*np.array([1, -1, 1])) @ lumo
flip_x = mol.eval_gto('GTOval_sph', points*np.array([-1, 1, 1])) @ lumo
assert np.max(np.abs(value)) > 1e-2
assert np.max(np.abs(value + flip_y)) < 1e-4
assert np.max(np.abs(value - flip_x)) < 1e-4

overlap = mol.intor('int1e_ovlp')
s_val, s_vec = np.linalg.eigh(overlap)
s_half = (s_vec*np.sqrt(s_val)) @ s_vec.T
weights = (s_half @ lumo)**2
labels = mol.ao_labels(fmt=None)
atom_of = np.array([lab[0] for lab in labels])
pair_weight = weights[(atom_of == 3) | (atom_of == 4)].sum()
bridge_weight = weights[(atom_of == 1) | (atom_of == 2)].sum()
hydrogen_weight = weights[atom_of > 4].sum()
oxygen = {key: 0.0 for key in ('s', 'x', 'y', 'z')}
for lab, weight in zip(labels, weights):
    if lab[0] == 0 and 's' in lab[2]:
        oxygen['s'] += weight
    elif lab[0] == 0 and 'p' in lab[2]:
        oxygen[lab[3]] += weight
assert pair_weight > 0.5 and pair_weight > 5*bridge_weight
assert max(oxygen['s'], oxygen['x'], oxygen['z']) < 1e-7
assert oxygen['y'] > 1e-6
o_nucleus = mol.eval_gto('GTOval_sph', mol.atom_coords()[:1])[0]
assert abs(o_nucleus @ lumo) < 1e-4 and abs(o_nucleus @ homo) > 1e-3

print('CLUSTER: O(SiH3)4, HF, def2-SVP on Si,O and 6-31G on H')
show('Lattice constant', lattice, 'angstrom', 3)
show('Bridged Si-Si distance', bridge_distance, 'angstrom', 2)
show('Si-O distance', si_o, 'angstrom', 2)
show('Si-H distance', si_h, 'angstrom', 2)
show('Remaining Si-Si distance', pair_short, 'angstrom', 2)
show('Highest filled orbital energy', mf.mo_energy[n_occ-1]*HARTREE, 'eV')
for name in ('alpha', 't', 'U', 'V', 'K', 'X', 'tau2', 'tau3', 'R'):
    show(name, data[name]*HARTREE, 'eV')
show('Mean-field acceptor level', data['level']*HARTREE, 'eV')
show('Correlation shift R-2tau2',
     (data['R'] - 2*data['tau2'])*HARTREE, 'eV')
show('Addition energy A', data['add']*HARTREE, 'eV')
show('Addition energy A', data['add'], 'hartree', 5)
show('Addition strength Z', data['Z'])
show('Neutral triplet minus singlet, two frozen orbitals', data['triplet_gap']*HARTREE, 'eV')
show('Second minus first addition energy, unscreened',
     (data['second'] - data['add'])*HARTREE, 'eV')
show('Acceptor weight on remaining Si pair', pair_weight)
show('Acceptor weight on bridged Si pair', bridge_weight)
show('Acceptor weight on all H', hydrogen_weight)
show('Acceptor weight on oxygen py', oxygen['y'], '', 6)
print(f"Largest weight on oxygen s, px, pz: "
      f"{max(oxygen['s'], oxygen['x'], oxygen['z']):.1e}")

# ---------- effect of the pair distance ----------
mol_i, mf_i = solve_neutral(pair_ideal)
ideal = check_two_site(*local_integrals(mol_i, mf_i))
assert data['tau2'] > ideal['tau2'] > 0
assert data['tau3'] > ideal['tau3'] > 0
show('Ideal-lattice pair distance', pair_ideal, 'angstrom', 3)
show('tau2 at ideal distance', ideal['tau2']*HARTREE, 'eV')
show('tau3 at ideal distance', ideal['tau3']*HARTREE, 'eV')
show('A at ideal distance', ideal['add']*HARTREE, 'eV')

# ---------- relaxation and spin polarization of the anion ----------
anion = build_cluster(pair_short, charge=-1)
uhf = scf.UHF(anion)
uhf._eri = mf._eri
uhf.conv_tol = 1e-9
uhf.max_cycle = 100
c_up, c_down = mf.mo_coeff[:, :n_occ+1], mf.mo_coeff[:, :n_occ]
uhf.kernel(np.array([c_up @ c_up.T, c_down @ c_down.T]))
assert uhf.converged
relaxation = uhf.e_tot - mf.e_tot - mf.mo_energy[n_occ]
assert relaxation < 0
dm_up, dm_down = uhf.make_rdm1()
spin_dm = dm_up - dm_down
spin_ao = np.diag(s_half @ spin_dm @ s_half)
spin_c, spin_d = [spin_ao[atom_of == k].sum() for k in (3, 4)]
assert abs(spin_c - spin_d) < 1e-2
show('Anion relaxation and spin-polarization energy', relaxation*HARTREE, 'eV')
print(f'Anion spin on the two Si atoms: {spin_c:.4f} {spin_d:.4f}')
show('Anion spin density at O nucleus',
     o_nucleus @ spin_dm @ o_nucleus/BOHR**3, 'angstrom^-3', 5)

# ---------- host effects, rough silicon inputs ----------
depth, mass_tail, mass_dos, eps_si, radius = 0.17, 0.26, 1.08, 11.7, 4.0
density = 1e15                    # free electrons per cm3
born = (1 - 1/eps_si)*HARTREE*BOHR/(2*radius)
tail = BOHR/np.sqrt(2*mass_tail*depth/HARTREE)
print('HOST inputs: depth eV, tail mass, DOS mass, permittivity:',
      depth, mass_tail, mass_dos, eps_si)
show('Born polarization energy, radius 4 angstrom', born, 'eV', 2)
show('Host amplitude decay length', tail, 'angstrom', 1)
print(f'Free-electron density: {density:.1e} cm^-3')
g_neutral, g_negative = data['degeneracy']
for temperature in (300.0, 77.0):
    kt = sc.k*temperature/sc.e
    n_c = 2*(2*np.pi*mass_dos*sc.m_e*sc.k*temperature/sc.h**2)**1.5*1e-6
    ratio = g_negative/g_neutral*density/n_c*np.exp(depth/kt)
    show(f'Negative fraction at {temperature:.0f} K', ratio/(1 + ratio))
print('PASS')
```

Output:

```
MODEL: t, O s, O p, far coupling w (eV): 0.4 -20.0 -6.0 0.3
MODEL: bridge couplings to s, px, pz (eV): 3.0 3.0 2.5
Bare vacancy levels (eV): [-1.2  0.4  0.4  0.4]
Levels with oxygen (eV): [-20.93   -8.114  -7.472  -6.028  -0.636   0.428   2.238   2.514]
Model acceptor level: 0.4280 eV
Model oxygen py weight in acceptor: 0.00434
Weight of (c+d)/sqrt2 in highest filled level: 0.9106
CLUSTER: O(SiH3)4, HF, def2-SVP on Si,O and 6-31G on H
Lattice constant: 5.431 angstrom
Bridged Si-Si distance: 3.10 angstrom
Si-O distance: 1.65 angstrom
Si-H distance: 1.48 angstrom
Remaining Si-Si distance: 3.50 angstrom
Highest filled orbital energy: -7.2898 eV
alpha: -13.7931 eV
t: 1.2531 eV
U: 9.5853 eV
V: 5.2404 eV
K: 0.1230 eV
X: 0.1103 eV
tau2: 1.1428 eV
tau3: 1.0326 eV
R: 3.1534 eV
Mean-field acceptor level: -0.1328 eV
Correlation shift R-2tau2: 0.8677 eV
Addition energy A: 0.7349 eV
Addition energy A: 0.02701 hartree
Addition strength Z: 0.8624
Neutral triplet minus singlet, two frozen orbitals: 0.7349 eV
Second minus first addition energy, unscreened: 6.4476 eV
Acceptor weight on remaining Si pair: 0.8950
Acceptor weight on bridged Si pair: 0.0167
Acceptor weight on all H: 0.0530
Acceptor weight on oxygen py: 0.034390
Largest weight on oxygen s, px, pz: 4.3e-28
Ideal-lattice pair distance: 3.840 angstrom
tau2 at ideal distance: 0.7889 eV
tau3 at ideal distance: 0.7305 eV
A at ideal distance: 0.7761 eV
Anion relaxation and spin-polarization energy: -0.9119 eV
Anion spin on the two Si atoms: 0.5039 0.5039
Anion spin density at O nucleus: -0.16306 angstrom^-3
HOST inputs: depth eV, tail mass, DOS mass, permittivity: 0.17 0.26 1.08 11.7
Born polarization energy, radius 4 angstrom: 1.65 eV
Host amplitude decay length: 9.3 angstrom
Free-electron density: 1.0e+15 cm^-3
Negative fraction at 300 K: 0.0485
Negative fraction at 77 K: 1.0000
PASS
```
